# Onsager Reciprocity and the Field Parity of the Thermal Conductivity Tensor: a program that tests the result

```python
"""
Result under test: kappa_ij(B, M) = kappa_ji(-B, -M) for the thermal
conductivity at zero particle current. The symmetric part is therefore even
and the antisymmetric part odd when the field B and any magnetic order M
are reversed together.

Part 1: interacting spinless fermions on five sites, hbar = k_B = 1.
  b = uniform magnetic flux density, m = strength of a frozen internal flux,
  N = particle current, Q = heat current, damping = Laplace rate.
  L[a, c] = correlation term of the response of current a to force c,
  a and c in (Nx, Ny, Qx, Qy). Every kappa in Part 1 is built from this term
  alone. Net transport also needs the circulating terms of the equilibrium
  currents. At b = 1.3, m = 0.5 they take the antisymmetric xy part of
  T * kappa from 0.322 to -0.015, so 0.322 is not a net thermal Hall response.
Part 2: electrons in In2O3 (rough typical parameters, SI units), isotropic
  parabolic band, relaxation time tau = tau0 * (E / kT)**r.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# ---------------------------------------------------------------- Part 1
rng = np.random.default_rng(7)
n_sites = 5
pos = np.array([[0.0, 0.0], [1.1, 0.2], [0.3, 1.0], [1.4, 1.3], [-0.7, 0.8]])
hop = rng.uniform(0.5, 1.2, (n_sites, n_sites))
frozen = rng.uniform(-1.0, 1.0, (n_sites, n_sites))
site_energy = rng.uniform(-0.8, 0.8, n_sites)
repulsion, chem, beta, damping = 0.6, 0.3, 1.0, 0.3


def fermion_operators():
    """Annihilation operators with the Jordan-Wigner sign string."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    ops = []
    for site in range(n_sites):
        full = np.eye(1)
        for k in range(n_sites):
            full = np.kron(full, sign if k < site else
                           lower if k == site else one)
        ops.append(full)
    return ops


c_ops = fermion_operators()
n_ops = [c.T @ c for c in c_ops]


def local_terms(b, m):
    """Local parts of H - chem * N; bond energy is shared by its two ends."""
    parts = [(site_energy[i] - chem) * n_ops[i].astype(complex)
             for i in range(n_sites)]
    for i in range(n_sites):
        for j in range(i + 1, n_sites):
            area = 0.5 * (pos[i, 0] * pos[j, 1] - pos[j, 0] * pos[i, 1])
            phase = b * area + m * frozen[i, j]
            jump = -hop[i, j] * np.exp(1j * phase) * c_ops[i].T @ c_ops[j]
            bond = jump + jump.conj().T + repulsion * n_ops[i] @ n_ops[j]
            parts[i] = parts[i] + 0.5 * bond
            parts[j] = parts[j] + 0.5 * bond
    return parts


def cluster(b, m):
    parts = local_terms(b, m)
    ham = sum(parts)
    dipoles = [sum(pos[i, d] * n_ops[i] for i in range(n_sites))
               for d in (0, 1)]
    dipoles += [sum(pos[i, d] * parts[i] for i in range(n_sites))
                for d in (0, 1)]
    currents = [1j * (ham @ p - p @ ham) for p in dipoles]
    energy, vec = np.linalg.eigh(ham)
    prob = np.exp(-beta * (energy - energy[0]))
    prob /= prob.sum()
    rho = (vec * prob) @ vec.conj().T
    return parts, ham, dipoles, currents, energy, vec, prob, rho


def kubo_matrix(b, m):
    """Laplace transform of the canonical current correlation."""
    _, _, _, currents, energy, vec, prob, _ = cluster(b, m)
    gap = energy[:, None] - energy[None, :]
    z = beta * gap
    small = np.abs(z) < 1e-10
    ratio = np.where(small, 1.0, np.expm1(z) / np.where(small, 1.0, z))
    weight = beta * prob[:, None] * ratio / (damping + 1j * gap)
    cur = [vec.conj().T @ j @ vec for j in currents]
    out = np.array([[np.sum(weight * jc * ja.T) for jc in cur] for ja in cur])
    assert np.max(np.abs(out.imag)) < 1e-9 * np.max(np.abs(out))
    return out.real


def driven_matrix(b, m, force=1e-4):
    """Force-free current operators, averaged after a force is switched on."""
    _, ham, dipoles, currents, _, _, _, rho = cluster(b, m)
    out = np.zeros((4, 4))
    for col, dipole in enumerate(dipoles):
        for sgn in (1, -1):
            e_new, u = np.linalg.eigh(ham - sgn * force * dipole)
            rho_u = u.conj().T @ rho @ u
            gap = e_new[:, None] - e_new[None, :]
            average = damping / (damping + 1j * gap)
            for row, cur in enumerate(currents):
                cur_u = u.conj().T @ cur @ u
                value = np.sum(rho_u * average * cur_u.T).real
                out[row, col] += sgn * value / (2 * force)
    return out


def zero_current_kappa(L):
    """T * kappa at zero particle current, from the correlation terms in L."""
    return L[2:, 2:] - L[2:, :2] @ np.linalg.solve(L[:2, :2], L[:2, 2:])


def heat_circulation(b, m):
    """Moment of the equilibrium heat currents flowing between sites."""
    parts, rho = cluster(b, m)[0], cluster(b, m)[-1]
    total = 0.0
    for i in range(n_sites):
        for j in range(i + 1, n_sites):
            flow = 1j * (parts[j] @ parts[i] - parts[i] @ parts[j])
            lever = pos[j, 0] * pos[i, 1] - pos[j, 1] * pos[i, 0]
            total += lever * np.trace(rho @ flow).real
    return total


def sym(a):
    return 0.5 * (a + a.T)


def anti(a):
    return 0.5 * (a - a.T)


def rel(a, ref):
    return np.max(np.abs(a)) / np.max(np.abs(ref))


b0, m0 = 1.3, 0.5
L_plus, L_minus = kubo_matrix(b0, m0), kubo_matrix(-b0, -m0)
D_plus, D_minus = driven_matrix(b0, m0), driven_matrix(-b0, -m0)
err_kubo = rel(L_plus - D_plus, D_plus)
err_driven = rel(D_plus - D_minus.T, D_plus)
assert err_kubo < 1e-5 and err_driven < 1e-5   # finite-difference error
k_plus, k_minus = zero_current_kappa(L_plus), zero_current_kappa(L_minus)
err_kappa = rel(k_plus - k_minus.T, k_plus)
assert err_kappa < 1e-9
assert rel(anti(k_plus), k_plus) > 1e-4
assert np.min(np.linalg.eigvalsh(sym(k_plus))) > 0

# Reversing b alone must fail with frozen order and work without it.
k_half = zero_current_kappa(kubo_matrix(-b0, m0))
fail_frozen = rel(k_plus - k_half.T, k_plus)
k_free = zero_current_kappa(kubo_matrix(b0, 0.0))
k_free_rev = zero_current_kappa(kubo_matrix(-b0, 0.0))
err_free = rel(k_free - k_free_rev.T, k_free)
assert fail_frozen > 1e-4 and err_free < 1e-9

# The Seebeck-type tensor is tied to the Peltier-type one, not to itself.
seebeck_p = np.linalg.solve(L_plus[:2, :2], L_plus[:2, 2:])
seebeck_m = np.linalg.solve(L_minus[:2, :2], L_minus[:2, 2:])
peltier_p = L_plus[2:, :2] @ np.linalg.inv(L_plus[:2, :2])
err_kelvin = rel(peltier_p - seebeck_m.T, peltier_p)
fail_seebeck = rel(seebeck_p - seebeck_m.T, seebeck_p)
assert err_kelvin < 1e-9 and fail_seebeck > 1e-4

circ_p, circ_m = heat_circulation(b0, m0), heat_circulation(-b0, -m0)
assert abs(circ_p) > 1e-5 and abs(circ_p + circ_m) < 1e-10

# Small-field powers, without frozen order.
k0 = zero_current_kappa(kubo_matrix(0.0, 0.0))
k1 = zero_current_kappa(kubo_matrix(0.01, 0.0))
k2 = zero_current_kappa(kubo_matrix(0.02, 0.0))
ratio_odd = anti(k2)[0, 1] / anti(k1)[0, 1]
ratio_even = np.linalg.norm(sym(k2 - k0)) / np.linalg.norm(sym(k1 - k0))
assert abs(ratio_odd - 2) < 0.04 and abs(ratio_even - 4) < 0.08

# ---------------------------------------------------------------- Part 2
e, hbar, kB = const.e, const.hbar, const.k
temp, density, mobility = 300.0, 1e25, 150e-4
mass, exponent, kappa_lattice = 0.2 * const.m_e, 0.5, 10.0
field_size = 9.0
direction = np.array([0.5, 0.5, np.sqrt(0.5)])
field = field_size * direction
kT = kB * temp
dos = (2 * mass / hbar**2) ** 1.5 / (2 * np.pi**2)


def carrier_density(eta):
    value = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, max(eta, 0) + 45,
                 epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return dos * kT**1.5 * value


def closed_average(tau, B):
    """Closed form of the damped average over cyclotron orbits."""
    out = []
    for t in tau:
        a = e * t * B / mass
        turn = np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]],
                         [-a[1], a[0], 0]])
        out.append((np.eye(3) + turn + np.outer(a, a)) / (1 + a @ a))
    return np.array(out)


def orbit_average(tau, B):
    """The same average from numerically integrated Lorentz orbits."""
    count = len(tau)
    a = (e * tau / mass)[:, None, None] * B[None, None, :]
    a = np.broadcast_to(a, (count, 3, 3))

    def motion(u, state):
        v = state.reshape(2, count, 3, 3)[0]
        return np.array([-np.cross(v, a), np.exp(-u) * v]).ravel()

    start = np.array([np.tile(np.eye(3), (count, 1, 1)),
                      np.zeros((count, 3, 3))]).ravel()
    run = solve_ivp(motion, (0, 32), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    return run.y[:, -1].reshape(2, count, 3, 3)[1].transpose(0, 2, 1)


def moments(eta, r, tau0, B, average=closed_average):
    """Energy moments 0, 1, 2 of the transport distribution."""
    nodes, weights = np.polynomial.legendre.leggauss(160)
    low, high = max(0.0, eta - 40), eta + 40
    x = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    w = 0.5 * (high - low) * weights
    tau = tau0 * x**r
    kernel = w * x**1.5 * tau / (4 * np.cosh((x - eta) / 2) ** 2)
    kernel *= 2 * dos * kT**1.5 / (3 * mass)
    tensors = average(tau, B)
    return [np.einsum("n,nij->ij", kernel * (kT * (x - eta))**p, tensors)
            for p in range(3)]


def electron_kappa(eta, r, tau0, B, average=closed_average):
    m_0, m_1, m_2 = moments(eta, r, tau0, B, average)
    return (m_2 - m_1 @ np.linalg.solve(m_0, m_1)) / temp


def tau_for_mobility(eta, r):
    unit = moments(eta, r, 1e-14, np.zeros(3))[0][0, 0]
    return 1e-14 * mobility * density / (e * unit)


eta = brentq(lambda y: carrier_density(y) / density - 1, -10, 60)
drude = moments(eta, 0.0, 1e-14, np.zeros(3))[0][0, 0]
assert abs(drude * mass / (density * 1e-14) - 1) < 1e-6
deg = moments(60.0, exponent, 1e-14, np.zeros(3))
k_deg = electron_kappa(60.0, exponent, 1e-14, np.zeros(3))[0, 0]
lorenz_deg = k_deg / (temp * deg[0][0, 0] * kB**2)
assert abs(lorenz_deg / (np.pi**2 / 3) - 1) < 2e-3

tau0 = tau_for_mobility(eta, exponent)
kap0 = electron_kappa(eta, exponent, tau0, np.zeros(3))[0, 0]
sigma0 = e**2 * moments(eta, exponent, tau0, np.zeros(3))[0][0, 0]
kap = electron_kappa(eta, exponent, tau0, field)
orb_p = electron_kappa(eta, exponent, tau0, field, orbit_average)
orb_m = electron_kappa(eta, exponent, tau0, -field, orbit_average)
err_orbit = rel(kap - orb_p, kap)
err_recip = rel(orb_p - orb_m.T, orb_p)
assert err_orbit < 1e-6 and err_recip < 1e-6

# Bar: heat flux along x, thermometers across y, misaligned along x.
flux, width, offset = 1e4, 5e-3, 0.1e-3
W_p = np.linalg.inv(kappa_lattice * np.eye(3) + orb_p)
W_m = np.linalg.inv(kappa_lattice * np.eye(3) + orb_m)
read_p = -flux * (W_p[1, 0] * width + W_p[0, 0] * offset)
read_m = -flux * (W_m[1, 0] * width + W_m[0, 0] * offset)
odd_read, even_read = 0.5 * (read_p - read_m), 0.5 * (read_p + read_m)
W_closed = np.linalg.inv(kappa_lattice * np.eye(3) + kap)
hall_signal = -flux * width * anti(W_closed)[1, 0]
even_cross = -flux * width * sym(W_closed)[1, 0]
even_offset = -flux * offset * W_closed[0, 0]
assert abs(odd_read / hall_signal - 1) < 1e-5
assert abs(even_read / (even_cross + even_offset) - 1) < 1e-6

# Sizes of neglected effects.
mu_J = eta * kT
tau_mu = tau0 * eta**exponent
cyc = hbar * e * field_size / mass
k_mu = np.sqrt(2 * mass * mu_J) / hbar
path = hbar * k_mu / mass * tau_mu
zeeman = 2 * const.physical_constants["Bohr magneton"][0] * field_size
gap_J, phonon_J = 2.9 * e, 0.05 * e
alt = [anti(electron_kappa(eta, r, tau_for_mobility(eta, r), field))[1, 0]
       for r in (0.0, 1.5)]
half_tau = anti(electron_kappa(eta, exponent, tau0 / 2, field))[1, 0]


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("CLUSTER (dimensionless; errors relative to largest element)")
show("flux density b", b0)
show("frozen flux strength m", m0)
show("Kubo minus driven response", err_kubo, fmt=".1e")
show("driven response, reciprocity error", err_driven, fmt=".1e")
show("kappa, reciprocity error, b and m reversed", err_kappa, fmt=".1e")
show("kappa, mismatch, only b reversed, m frozen", fail_frozen)
show("kappa, reciprocity error, m = 0", err_free, fmt=".1e")
show("T*kappa_xy at (b,m), correlation term", k_plus[0, 1], fmt=".6f")
show("T*kappa_yx at (b,m), correlation term", k_plus[1, 0], fmt=".6f")
show("T*kappa_xy at (-b,-m), correlation term", k_minus[0, 1], fmt=".6f")
show("T*kappa_yx at (-b,-m), correlation term", k_minus[1, 0], fmt=".6f")
show("Peltier-Seebeck reciprocity error", err_kelvin, fmt=".1e")
show("Seebeck mismatch with its own transpose", fail_seebeck)
show("heat circulation at (b,m)", circ_p, fmt=".6f")
show("heat circulation at (-b,-m)", circ_m, fmt=".6f")
show("odd part, ratio on doubling small b", ratio_odd, fmt=".4f")
show("even change, ratio on doubling small b", ratio_even, fmt=".4f")
print("In2O3 BAR (rough typical material parameters)")
show("temperature", temp, "K")
show("electron density", density * 1e-6, "cm^-3")
show("mobility", mobility * 1e4, "cm2/Vs")
show("mass / electron mass", mass / const.m_e)
show("scattering exponent r", exponent)
show("lattice conductivity", kappa_lattice, "W/(m K)")
show("field", field_size, "T")
print("field direction:", np.round(direction, 4))
show("chemical potential above band edge", mu_J / e, "eV")
show("chemical potential / kT", eta)
show("tau at chemical potential", tau_mu * 1e15, "fs")
show("e tau B / m at chemical potential", e * tau_mu * field_size / mass)
show("conductivity at B=0", sigma0 / 100, "S/cm")
show("electron kappa at B=0", kap0, "W/(m K)")
show("electron kappa_xx at +B", kap[0, 0], "W/(m K)")
show("electron kappa_yx at +B", orb_p[1, 0] * 1e3, "mW/(m K)", ".5f")
show("electron kappa_yx at -B", orb_m[1, 0] * 1e3, "mW/(m K)", ".5f")
show("antisymmetric kappa_yx", anti(kap)[1, 0] * 1e3, "mW/(m K)", ".5f")
show("symmetric kappa_yx", sym(kap)[1, 0] * 1e3, "mW/(m K)", ".5f")
show("orbit check / reciprocity error", max(err_orbit, err_recip), fmt=".1e")
print(f"heat flux {flux/1e4:.3g} W/cm2, width {width*1e3:.3g} mm, "
      f"offset {offset*1e3:.3g} mm")
show("reading at +B", read_p * 1e3, "mK", ".4f")
show("reading at -B", read_m * 1e3, "mK", ".4f")
show("odd half-difference (Hall signal)", odd_read * 1e3, "mK", ".4f")
show("even half-sum", even_read * 1e3, "mK", ".4f")
show("  of which symmetric kappa_yx", even_cross * 1e3, "mK", ".4f")
show("  of which misalignment", even_offset * 1e3, "mK", ".4f")
print("NEGLECTED EFFECTS")
show("cyclotron energy / kT", cyc / kT)
show("Zeeman splitting (g=2) / kT", zeeman / kT)
show("wave number times mean free path", k_mu * path)
show("mass change 2 mu/gap (gap 2.9 eV, rough)", 2 * mu_J / gap_J)
show("optical phonon (0.05 eV, rough) / kT", phonon_J / kT)
print(f"antisym. kappa_yx for r=0, r=1.5: {alt[0]*1e3:.3f}, "
      f"{alt[1]*1e3:.3f} mW/(m K)")
show("antisym. kappa_yx, tau halved", half_tau * 1e3, "mW/(m K)")
show("phonon Hall ratio equal to electron term",
     anti(kap)[1, 0] / kappa_lattice)
print("all good")
```

Output:

```
CLUSTER (dimensionless; errors relative to largest element)
flux density b: 1.3
frozen flux strength m: 0.5
Kubo minus driven response: 5.7e-09
driven response, reciprocity error: 6.8e-09
kappa, reciprocity error, b and m reversed: 1.6e-16
kappa, mismatch, only b reversed, m frozen: 0.871
kappa, reciprocity error, m = 0: 3.8e-16
T*kappa_xy at (b,m), correlation term: 0.339342
T*kappa_yx at (b,m), correlation term: -0.304685
T*kappa_xy at (-b,-m), correlation term: -0.304685
T*kappa_yx at (-b,-m), correlation term: 0.339342
Peltier-Seebeck reciprocity error: 2.3e-16
Seebeck mismatch with its own transpose: 0.5737
heat circulation at (b,m): -0.322493
heat circulation at (-b,-m): 0.322493
odd part, ratio on doubling small b: 1.9998
even change, ratio on doubling small b: 3.9926
In2O3 BAR (rough typical material parameters)
temperature: 300 K
electron density: 1e+19 cm^-3
mobility: 150 cm2/Vs
mass / electron mass: 0.2
scattering exponent r: 0.5
lattice conductivity: 10 W/(m K)
field: 9 T
field direction: [0.5    0.5    0.7071]
chemical potential above band edge: 0.07711 eV
chemical potential / kT: 2.983
tau at chemical potential: 14.44 fs
e tau B / m at chemical potential: 0.1143
conductivity at B=0: 240.3 S/cm
electron kappa at B=0: 0.1638 W/(m K)
electron kappa_xx at +B: 0.1606 W/(m K)
electron kappa_yx at +B: 18.74593 mW/(m K)
electron kappa_yx at -B: -16.65331 mW/(m K)
antisymmetric kappa_yx: 17.69962 mW/(m K)
symmetric kappa_yx: 1.04631 mW/(m K)
orbit check / reciprocity error: 1.2e-11
heat flux 1 W/cm2, width 5 mm, offset 0.1 mm
reading at +B: -89.3454 mK
reading at -B: -106.4932 mK
odd half-difference (Hall signal): 8.5739 mK
even half-sum: -97.9193 mK
  of which symmetric kappa_yx: 0.4992 mK
  of which misalignment: -98.4185 mK
NEGLECTED EFFECTS
cyclotron energy / kT: 0.2015
Zeeman splitting (g=2) / kT: 0.0403
wave number times mean free path: 3.382
mass change 2 mu/gap (gap 2.9 eV, rough): 0.05318
optical phonon (0.05 eV, rough) / kT: 1.934
antisym. kappa_yx for r=0, r=1.5: 14.253, 34.217 mW/(m K)
antisym. kappa_yx, tau halved: 4.522 mW/(m K)
phonon Hall ratio equal to electron term: 0.00177
all good
```
